# Where steepest-descent paths enter an anisotropic harmonic well: verification in Python

```python
# Result under test: in a harmonic well V = k1 x^2/2 + k2 y^2/2 with k1 < k2,
# continuous steepest-descent paths with x0 != 0 enter the minimum tangent to
# the soft axis x, along |y| = |y0| |x/x0|^kappa, kappa = k2/k1.
# x, y: mass-weighted normal coordinates in amu^(1/2) angstrom.
# Start: radius 1, polar angle phi from the soft axis. The path parameter t is
# scaled so that k1 = 1 in the descent equation; it is not physical time.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm, eigh
from scipy.optimize import brentq

TILT = np.radians(30.0)      # the laboratory axes are not the normal axes
E_SOFT = np.array([np.cos(TILT), np.sin(TILT)])
E_STIFF = np.array([-np.sin(TILT), np.cos(TILT)])


def hessian(kappa):
    return np.outer(E_SOFT, E_SOFT) + kappa * np.outer(E_STIFF, E_STIFF)


def start_point(phi_deg):
    p = np.radians(phi_deg)
    return np.cos(p) * E_SOFT + np.sin(p) * E_STIFF


def tangent_angle(K, q):
    g = K @ q
    return np.degrees(np.arctan2(abs(g @ E_STIFF), abs(g @ E_SOFT)))


def descend(phi_deg, kappa, radii):
    """Integrate dq/dt = -K q; tangent angles on the circles, 45 degree point."""
    K = hessian(kappa)
    events = []
    for r in radii:
        def crossing(t, q, r=r):
            return np.hypot(q[0], q[1]) - r
        crossing.terminal = (r == min(radii))
        events.append(crossing)

    def turn(t, q):
        g = K @ q
        return abs(g @ E_STIFF) - abs(g @ E_SOFT)
    events.append(turn)
    run = solve_ivp(lambda t, q: -K @ q, (0, 20), start_point(phi_deg),
                    method="DOP853", rtol=1e-11, atol=1e-15, max_step=0.1,
                    events=events, dense_output=True)
    angles = [tangent_angle(K, run.y_events[i][0]) for i in range(len(radii))]
    turning = run.y_events[-1][0] if len(run.y_events[-1]) else None
    return angles, turning, run


def formula_angle(phi_deg, kappa, r):
    x0, y0 = np.cos(np.radians(phi_deg)), np.sin(np.radians(phi_deg))
    x = brentq(lambda s: np.hypot(s, y0 * (s / x0)**kappa) - r, 0, r,
               xtol=1e-15, rtol=1e-14)
    return np.degrees(np.arctan(kappa * y0 / x0 * (x / x0)**(kappa - 1)))


# ---- model parameters and force constants
nu_soft, nu_stiff, temperature = 200.0, 400.0, 400.0
omega1, omega2 = (2 * np.pi * const.c * 100 * n for n in (nu_soft, nu_stiff))
amu = const.atomic_mass
k1, k2 = (amu * w**2 * 1e-20 / const.e for w in (omega1, omega2))
kappa = k2 / k1
print(f"soft, stiff wavenumber: {nu_soft:.0f}, {nu_stiff:.0f} cm^-1")
print(f"k1, k2: {k1:.4f}, {k2:.4f} eV/(amu A^2); kappa = {kappa:.3f}")
print("start radius R: 1 amu^(1/2) A")

# ---- paths from several directions: integration against the path formula
radii = [0.1, 0.01, 0.001]
print("phi, tangent angle at start and at r = 0.1, 0.01, 0.001 (deg);"
      " x*, y* (amu^(1/2) A)")
for phi in (20.0, 50.0, 80.0, 89.0):
    angles, turning, run = descend(phi, kappa, radii)
    for a, r in zip(angles, radii):
        assert abs(a - formula_angle(phi, kappa, r)) < 1e-4
    x0, y0 = np.cos(np.radians(phi)), np.sin(np.radians(phi))
    x_turn = (x0**kappa / (kappa * y0))**(1 / (kappa - 1))
    assert abs(turning @ E_SOFT / x_turn - 1) < 1e-5
    assert abs(turning @ E_STIFF / (x_turn / kappa) - 1) < 1e-5
    first = tangent_angle(hessian(kappa), start_point(phi))
    print(f"  {phi:.0f}: {first:.2f}, " +
          ", ".join(f"{a:.4f}" for a in angles) +
          f"; {x_turn:.5f}, {x_turn / kappa:.5f}")
    if phi == 80.0:
        main_run, main_turn, main_xturn = run, turning, x_turn

# ---- exceptions: exact stiff-axis start, and the isotropic well
stiff_angle = descend(90.0, kappa, [0.01])[0][0]
round_angle = descend(35.0, 1.0, [0.01])[0][0]
assert abs(stiff_angle - 90) < 1e-4 and abs(round_angle - 35) < 1e-4
print(f"stiff-axis start, tangent angle at r = 0.01: {stiff_angle:.2f} deg")
print(f"isotropic well, start at 35 deg, angle at r = 0.01: {round_angle:.2f} deg")

# ---- energy and length for the start at 80 degrees
x0, y0 = np.cos(np.radians(80)), np.sin(np.radians(80))
v_start = 0.5 * k1 * x0**2 + 0.5 * k2 * y0**2
v_turn = 0.5 * k1 * main_turn @ hessian(kappa) @ main_turn
assert abs(v_turn / (0.5 * k1 * main_xturn**2 * (1 + 1 / kappa)) - 1) < 1e-5
length = quad(lambda x: np.hypot(1, kappa * y0 / x0 * (x / x0)**(kappa - 1)),
              0, x0, epsabs=1e-11)[0]
points = main_run.sol(np.linspace(0, main_run.t[-1], 8001))
polyline = np.sum(np.hypot(*np.diff(points, axis=1))) + min(radii)
assert abs(length - polyline) < 1e-5 and 1 < length < x0 + y0
print(f"80 deg start: x0, y0 = {x0:.5f}, {y0:.5f} amu^(1/2) A")
print(f"  energy at start {v_start:.4f} eV; at 45 deg turn {1e3 * v_turn:.4f} meV")
print(f"  path length {length:.5f}; bound x0+y0 {x0 + y0:.5f} amu^(1/2) A")

# ---- curvature at the minimum from velocity and acceleration of the flow
print("curvature near the minimum, 45 deg start (1/(amu^(1/2) A)):")
for kap, times in ((1.5, (10, 14)), (2.0, (8, 10)), (3.0, (4, 5))):
    K, row = hessian(kap), []
    for t in times:
        q = expm(-K * t) @ start_point(45.0)
        v, a = -K @ q, K @ K @ q
        curvature = abs(v[0] * a[1] - v[1] * a[0]) / np.hypot(*v)**3
        x, c0 = q @ E_SOFT, np.sqrt(0.5)
        law = kap * (kap - 1) * c0 / c0**kap * x**(kap - 2)
        assert abs(curvature / law - 1) < 1e-3   # slope^2 corrections remain
        row.append(f"{curvature:.4g} at x = {x:.3g}")
    print(f"  kappa = {kap}: " + "; ".join(row))

# ---- how generic: starts still more than 10 degrees off the soft axis at r
chi = np.arctan(np.tan(np.radians(10.0)) / kappa)
print("starts still over 10 deg off the soft axis at r: window, share, estimate")
for r in radii:
    tau = brentq(lambda s: np.hypot(r * np.cos(chi) * np.exp(s),
                 r * np.sin(chi) * np.exp(kappa * s)) - 1, 0, np.log(1 / r) + 1)
    phi_c = np.degrees(np.arctan(np.tan(chi) * np.exp((kappa - 1) * tau)))
    found = brentq(lambda p: descend(p, kappa, [r])[0][0] - 10, 5, 89.99,
                   xtol=1e-7)
    assert abs(found - phi_c) < 1e-4
    estimate = np.degrees(r * np.cos(chi) * (r * np.sin(chi))**(-1 / kappa))
    if r == min(radii):
        assert abs(estimate / (90 - phi_c) - 1) < 0.01
    print(f"  r = {r}: {90 - phi_c:.3f} deg, {100 * (90 - phi_c) / 90:.2f} %,"
          f" estimate {estimate:.3f} deg")

# ---- metric: the final direction depends on mass weighting
F, masses = np.array([[4.0, 1.0], [1.0, 2.0]]), np.array([1.0, 10.0])
root = np.diag(masses**-0.5)
weighted = root @ eigh(root @ F @ root)[1][:, 0]
plain = eigh(F)[1][:, 0]
final = []
for generator, expected in ((np.diag(1 / masses) @ F, weighted), (F, plain)):
    u = expm(-8 * generator) @ np.array([1.0, 0.3])
    sine = (u[0] * expected[1] - u[1] * expected[0])
    sine /= np.hypot(*u) * np.hypot(*expected)
    assert abs(sine) < 1e-6
    final.append(np.degrees(np.arctan2(u[1], u[0])) % 180)
assert abs(final[0] - final[1]) > 1
print("metric test: Hessian [[4,1],[1,2]], masses 1 and 10 (model units)")
print(f"  final Cartesian direction: mass-weighted {final[0]:.2f} deg,"
      f" plain {final[1]:.2f} deg")

# ---- neglected: inertia (undamped release from rest, start at 80 degrees)
newton = solve_ivp(lambda t, z: [z[2], z[3], -z[0], -kappa * z[1]],
                   (0, 2 * np.pi), [x0, y0, 0, 0], method="DOP853",
                   rtol=1e-11, atol=1e-13, max_step=0.05, dense_output=True)
track = newton.sol(np.linspace(0, 2 * np.pi, 40001))
closest = np.min(np.hypot(track[0], track[1]))
u = 0.5 - x0**2 / (8 * y0**2)        # squared cosine at closest approach
assert abs(closest - np.sqrt(x0**2 * u + y0**2 * (2 * u - 1)**2)) < 1e-6
print(f"undamped trajectory, closest approach: {closest:.5f} amu^(1/2) A")

# ---- neglected: quantum and thermal spread of the soft coordinate
ratio = const.hbar * omega1 / (const.k * temperature)
unit = np.sqrt(const.hbar / (omega1 * amu)) * 1e10
spread = unit * np.sqrt(0.5 / np.tanh(ratio / 2))
zero_point = unit * np.sqrt(0.5)
step = 0.2
grid = step * np.arange(-70, 71)
diff = np.subtract.outer(np.arange(141), np.arange(141))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6, (-1.0)**np.abs(diff) / safe**2)
levels, states = eigh(kinetic / step**2 + np.diag(grid**2 / 2))
weights = np.exp(-ratio * (levels - levels[0]))
square = (states**2).T @ grid**2
assert abs(unit * np.sqrt(weights @ square / weights.sum()) / spread - 1) < 1e-6
assert abs(unit * np.sqrt(square[0]) / zero_point - 1) < 1e-6
print(f"soft rms spread: zero-point {zero_point:.4f},"
      f" at {temperature:.0f} K {spread:.4f} amu^(1/2) A")
print(f"thermal energy kT at {temperature:.0f} K:"
      f" {1e3 * const.k * temperature / const.e:.2f} meV")

# ---- neglected: Morse stretch and stretch-weakened bend
depth, coupling = 4.0, 0.5
morse = np.sqrt(k2 / (2 * depth))


def gradient(q):
    x, y = q
    e = np.exp(-morse * y)
    return np.array([k1 * x * (1 - coupling * y),
                     2 * depth * morse * e * (1 - e) - 0.5 * coupling * k1 * x**2])


def anharmonic_turn(t, q):
    g = gradient(q)
    return abs(g[1]) - abs(g[0])


run = solve_ivp(lambda t, q: -gradient(q) / k1, (0, 8), [x0, y0],
                method="DOP853", rtol=1e-11, atol=1e-16, max_step=0.05,
                events=anharmonic_turn)
x_end, y_end = run.y[:, -1]
g_end = gradient(run.y[:, -1])
end_angle = np.degrees(np.arctan2(abs(g_end[1]), abs(g_end[0])))
coefficient = coupling / (2 * (kappa - 2))
assert abs(y_end / x_end**2 / coefficient - 1) < 1e-3
assert end_angle < 0.01
print(f"anharmonic model: Morse depth {depth:.1f} eV, a = {morse:.4f},"
      f" b = {coupling:.2f} 1/(amu^(1/2) A)")
print(f"  45 deg turn at x = {run.y_events[0][0][0]:.5f}"
      f" (harmonic {main_xturn:.5f}) amu^(1/2) A")
print(f"  y/x^2 near minimum: {y_end / x_end**2:.5f}, predicted"
      f" {coefficient:.5f} 1/(amu^(1/2) A)")
print(f"  tangent angle at x = {x_end:.3g} amu^(1/2) A: {end_angle:.5f} deg")

print("finished without a failed check")
```

Output:

```
soft, stiff wavenumber: 200, 400 cm^-1
k1, k2: 0.1471, 0.5884 eV/(amu A^2); kappa = 4.000
start radius R: 1 amu^(1/2) A
phi, tangent angle at start and at r = 0.1, 0.01, 0.001 (deg); x*, y* (amu^(1/2) A)
  20: 55.52, 0.1005, 0.0001, 0.0000; 0.82911, 0.20728
  50: 78.15, 1.0283, 0.0010, 0.0000; 0.38193, 0.09548
  80: 87.48, 68.7784, 0.2482, 0.0002; 0.06134, 0.01534
  89: 89.75, 88.5893, 81.1271, 2.4680; 0.00285, 0.00071
stiff-axis start, tangent angle at r = 0.01: 90.00 deg
isotropic well, start at 35 deg, angle at r = 0.01: 35.00 deg
80 deg start: x0, y0 = 0.17365, 0.98481 amu^(1/2) A
  energy at start 0.2875 eV; at 45 deg turn 0.3459 meV
  path length 1.04740; bound x0+y0 1.15846 amu^(1/2) A
curvature near the minimum, 45 deg start (1/(amu^(1/2) A)):
  kappa = 1.5: 157.4 at x = 3.21e-05; 1163 at x = 5.88e-07
  kappa = 2.0: 2.828 at x = 0.000237; 2.828 at x = 3.21e-05
  kappa = 3.0: 0.1554 at x = 0.013; 0.05717 at x = 0.00476
starts still over 10 deg off the soft axis at r: window, share, estimate
  r = 0.1: 22.353 deg, 24.84 %, estimate 22.220 deg
  r = 0.01: 3.952 deg, 4.39 %, estimate 3.951 deg
  r = 0.001: 0.703 deg, 0.78 %, estimate 0.703 deg
metric test: Hessian [[4,1],[1,2]], masses 1 and 10 (model units)
  final Cartesian direction: mass-weighted 104.65 deg, plain 112.50 deg
undamped trajectory, closest approach: 0.12255 amu^(1/2) A
soft rms spread: zero-point 0.2903, at 400 K 0.4943 amu^(1/2) A
thermal energy kT at 400 K: 34.47 meV
anharmonic model: Morse depth 4.0 eV, a = 0.2712, b = 0.50 1/(amu^(1/2) A)
  45 deg turn at x = 0.06441 (harmonic 0.06134) amu^(1/2) A
  y/x^2 near minimum: 0.12500, predicted 0.12500 1/(amu^(1/2) A)
  tangent angle at x = 6.78e-05 amu^(1/2) A: 0.00097 deg
finished without a failed check
```
